\section*{Choosing the sampling interval for two-state fits of random telegraph noise}

\section{What symmetry and dimensions already fix}

A trap in the gate oxide switches a transistor current between two levels. The mean time spent empty is the capture time $\tau_c$; the mean time spent filled is the emission time $\tau_e$. The current is read every $\Delta$, and $\Delta$ is the setting examined here. Suppose that visible dwells are simply averaged. Without noise the result can depend on three times only, so by dimensions
\[
\tau_c^{\rm app}=\tau_c\,f\!\left(\frac{\Delta}{\tau_c},\frac{\Delta}{\tau_e}\right),\qquad
\tau_e^{\rm app}=\tau_e\,f\!\left(\frac{\Delta}{\tau_e},\frac{\Delta}{\tau_c}\right).
\]
The second form follows from the first by exchanging the names of the states. Reading at fixed instants leaves the share of time found in each state unchanged, and visible visits to the two states alternate, so they are equally numerous in a long record. Hence $\tau_c^{\rm app}/\tau_e^{\rm app}=\tau_c/\tau_e$: both times carry the same factor, and $f$ is symmetric. Missing short filled visits therefore lengthens the apparent emission time as well as the capture time.

The dynamics fixes $f$. It also shows that the bias belongs to the conversion from probabilities to times and can be removed, provided each reading is instantaneous.

\section{From rates to sampled probabilities}

Let state 0 be empty (high current) and state 1 filled (low current). Assume constant rates $k_c=1/\tau_c$ and $k_e=1/\tau_e$, hence exponential dwells, and put $K=k_c+k_e$, $x=K\Delta$. The filled probability $p_1(t)$ obeys
\[
\dot p_1=k_c(1-p_1)-k_ep_1=k_c-Kp_1 .
\]
With the stationary value $p=k_c/K$, the difference $p_1-p$ decays at rate $K$:
\[
p_1(t)=p+[p_1(0)-p]e^{-Kt}.
\]
Starting empty gives $P_{01}=p_1(\Delta)$; starting filled gives $P_{10}=1-p_1(\Delta)$. Thus
\begin{equation}
P_{01}=\frac{k_c}{K}(1-e^{-x}),\qquad
P_{10}=\frac{k_e}{K}(1-e^{-x}).
\label{eq:P}
\end{equation}

Exponential dwells have no memory, so the state at one sample determines the law of the next, whatever happened earlier or between samples. The sampled states form a Markov chain even if many visits are unseen. A hidden Markov model with two Gaussian current levels is then the correct model, if the noise is Gaussian and independent from sample to sample.

\section{The bias and the visits behind it}

A visible empty run lasts $n$ samples with probability $(1-P_{01})^{n-1}P_{01}$, whose mean is $1/P_{01}$. Multiplying by $\Delta$ and using \eqref{eq:P},
\begin{equation}
\tau_c^{\rm app}=\frac{\Delta}{P_{01}}=b\,\tau_c,\quad
\tau_e^{\rm app}=\frac{\Delta}{P_{10}}=b\,\tau_e,\quad
b=\frac{x}{1-e^{-x}} .
\label{eq:b}
\end{equation}
For small $x$, $1-e^{-x}\simeq x-x^2/2$, so $b\simeq1+x/2$. For large $x$, $P_{01}\to p$ and $\tau_c^{\rm app}\to\Delta/p$: the reported time then follows the sampling interval.

The time spent filled is preserved while the apparent mean visit is $b$ times too long. The number of visible visits is therefore $1/b$ of the true number, and the lost share is $1-1/b$.

A visit shorter than $\Delta$ need not be lost. The wait $u$ from a capture to the next sample is uniform on $(0,\Delta)$, and the visit is unseen if it ends within $u$. With $y=k_e\Delta$,
\[
\frac1\Delta\int_0^\Delta(1-e^{-k_eu})\,du
=1-\frac{1-e^{-y}}{y},
\]
whereas the share of filled visits shorter than $\Delta$ is $1-e^{-y}$. For small $y$ these are $y/2$ and $y$: half the short visits are caught. Unseen empty visits obey the same formula with $y=k_c\Delta$. Such a visit merges the filled visits before and after it into one if both of these are seen.

\section{Simulation and fit}

To simulate the trap, draw alternating dwells $-\tau_c\ln r$ and $-\tau_e\ln r$, with a fresh uniform $r\in(0,1)$ each time, and add them to obtain jump times. If the trap starts empty, an even number of jumps before a sampling instant means empty and an odd number filled. Add Gaussian noise of standard deviation $\sigma$ to the corresponding level, $I_0$ or $I_1$. Drawing dwells in continuous time keeps the events between samples, which are needed to count unseen visits or to simulate an averaging instrument. For point readings alone, a chain drawn from the exact $P$ has the same statistics.

For the fit, let $e_j(y_n)$ be the Gaussian density of reading $y_n$ in state $j$, and $\rho_j$ the starting probability. Define $\alpha_n(j)$ as the probability of state $j$ given the readings up to $n$. Bayes' rule gives
\begin{align}
\alpha_0(j)&=\rho_je_j(y_0)/c_0,\nonumber\\
\alpha_n(j)&=\frac{e_j(y_n)}{c_n}\sum_i\alpha_{n-1}(i)P_{ij},
\label{eq:forward}
\end{align}
where $c_n$ makes $\sum_j\alpha_n(j)=1$. This $c_n$ is the density of $y_n$ given the earlier readings, so $\ln L=\sum_n\ln c_n$.

Let $\beta_n(i)$ be the density of the later readings given state $i$ at $n$, divided by their density given the readings up to $n$. It equals 1 at the last sample. Summing over the next state,
\[
\beta_n(i)=\frac1{c_{n+1}}\sum_jP_{ij}e_j(y_{n+1})\beta_{n+1}(j).
\]
The probabilities given the whole record are then
\begin{align*}
\gamma_n(i)&=\alpha_n(i)\beta_n(i),\\
\xi_n(i,j)&=\alpha_n(i)P_{ij}e_j(y_{n+1})\beta_{n+1}(j)/c_{n+1},
\end{align*}
for state $i$ at $n$, and for the pair $i,j$ at $n,n+1$.

To improve the parameters $\theta$, average over hidden paths $s$ with the present parameters. Since the logarithm is concave, Jensen's inequality gives
\begin{align*}
\ln\frac{L(\theta')}{L(\theta)}
&=\ln\sum_s p(s|y,\theta)\frac{p(s,y|\theta')}{p(s,y|\theta)}\\
&\ge\sum_s p(s|y,\theta)\ln\frac{p(s,y|\theta')}{p(s,y|\theta)} .
\end{align*}
The right side vanishes at $\theta'=\theta$, so maximizing it cannot lower the likelihood. Its part depending on $\theta'$ is
\[
\sum_i\gamma_0(i)\ln\rho_i'+\sum_{n,i,j}\xi_n(i,j)\ln P_{ij}'
+\sum_{n,i}\gamma_n(i)\ln e_i'(y_n).
\]
With each row of $P'$ normalized by a Lagrange multiplier, $\sum_n\xi_n(i,j)/P_{ij}'$ must be the same for all $j$. Setting the derivatives with respect to the levels and $\sigma'$ to zero gives the rest:
\begin{align}
P'_{ij}&=\frac{\sum_n\xi_n(i,j)}{\sum_{n,l}\xi_n(i,l)},\qquad
I'_i=\frac{\sum_n\gamma_n(i)y_n}{\sum_n\gamma_n(i)},\nonumber\\
\sigma'^2&=\frac1N\sum_{n,i}\gamma_n(i)(y_n-I'_i)^2,
\qquad \rho_i'=\gamma_0(i).
\label{eq:em}
\end{align}
Here $N$ is the number of readings. Repeating \eqref{eq:forward}--\eqref{eq:em} is the Baum--Welch method. It normally climbs to a local maximum, but it can stall elsewhere, for example when both starting levels are equal and $\rho$ is the stationary distribution of the starting $P$; from other starts with equal levels it may escape, possibly with the state labels exchanged. The starting levels should therefore be sensible, for instance a high and a low quantile of the readings. A long record may be cut into blocks: the sums then run over all blocks, and $\rho_i'$ is the block average of $\gamma_0(i)$.

\section{Removing the bias, and its price}

Adding the two probabilities in \eqref{eq:P} gives $P_{01}+P_{10}=1-e^{-x}$. With $\lambda=1-P_{01}-P_{10}$,
\begin{equation}
K=-\frac{\ln\lambda}{\Delta},\quad
k_c=\frac{KP_{01}}{P_{01}+P_{10}},\quad
k_e=\frac{KP_{10}}{P_{01}+P_{10}} .
\label{eq:log}
\end{equation}
This is the matrix logarithm of $P$, divided by $\Delta$, written out. It removes the sampling bias, but an error $\delta\lambda$ becomes
\[
\delta x=-\delta\lambda/\lambda=-e^{x}\delta\lambda .
\]
When $e^{-x}$ sinks to the size of its own error, the common scale of the two times is poorly determined, although their ratio $\tau_c/\tau_e=P_{10}/P_{01}$ can still be well known. A fit with $\lambda\le0$ corresponds to no pair of real rates.

Standard errors follow from the blocks. Let $s_b=\partial\ln L_b/\partial\theta$ for block $b$, with $\theta=(\ln\tau_c,\ln\tau_e,I_0,I_1,\sigma)$. Differentiating $\int L_b\,dy=1$ once gives $\langle s_b\rangle=0$; differentiating again gives $\langle s_bs_b^T\rangle=-\langle\partial^2\ln L_b\rangle$, the mean curvature. For many nearly independent blocks and a correct model, the covariance of the fit is thus approximately $(\sum_bs_bs_b^T)^{-1}$. The starting distribution is held at its fitted value.

There is also a floor. Even a continuous, noise-free record of $M$ exponential dwells gives their mean with relative error $1/\sqrt M$, because the standard deviation of one dwell equals its mean.

\section{A worked case}

Take a monolayer MoS$_2$ transistor with a channel 200 nm wide and 100 nm long on 30 nm SiO$_2$, at 300 K, with mobility 20 cm$^2$/Vs, overdrive 0.50 V and drain voltage 0.05 V. The oxide capacitance per area is $C=3.9\,\varepsilon_0/(30\,\mathrm{nm})=0.115$ $\mu$F/cm$^2$. With width $W$, length $L$, mobility $\mu$, overdrive $V_{\rm ov}$ and drain voltage $V_D$, a uniform linear channel carries $(W/L)\mu CV_{\rm ov}V_D=115.1$ nA and holds $CV_{\rm ov}WL/q=71.8$ electrons. Removing one lowers it by $115.1/71.8=1.60$ nA. The noise is chosen as 0.50 nA and the times as $\tau_c=4$ ms, $\tau_e=1$ ms, so $K=0.25+1=1.25$ ms$^{-1}$.

One 60 s jump record, cut into 600 blocks, was sampled at four intervals with fresh noise of the same strength. Times are in ms:
\begin{center}
\begin{tabular}{cccccc}
$\Delta$ & $b$ & \multicolumn{2}{c}{uncorrected} & \multicolumn{2}{c}{corrected by \eqref{eq:log}}\\
 & & $\tau_c$ & $\tau_e$ & $\tau_c$ & $\tau_e$\\
0.2 & 1.13 & 4.48 & 1.13 & $3.97\pm0.04$ & $1.00\pm0.01$\\
0.5 & 1.34 & 5.39 & 1.36 & $4.02\pm0.05$ & $1.01\pm0.01$\\
1.0 & 1.75 & 7.00 & 1.76 & $4.02\pm0.07$ & $1.01\pm0.02$\\
2.0 & 2.72 & 10.90 & 2.73 & $4.04\pm0.16$ & $1.01\pm0.04$
\end{tabular}
\end{center}

At 2 ms the fitted probabilities are 0.1834 and 0.7320. Hence $\lambda=0.0846$ and $K=-\ln(0.0846)/2=1.235$ ms$^{-1}$. Then $k_c=1.235\times0.1834/0.9154=0.2474$ ms$^{-1}$, or $\tau_c=4.04$ ms. Here 86.5\% of filled visits are shorter than $\Delta$, 56.8\% are unseen, and the visible count is 63.3\% too low relative to the true count. The corrected times still agree with the input within their errors.

The price is precision. The relative error of $\tau_c$ rises from about 1.1\% at 0.2 ms to 3.8\% at 2 ms. The record holds about $60000/5=12000$ visits of each kind, so the floor is $1/\sqrt{12000}=0.9\%$; sampling faster than 0.2 ms could gain little for this record.

The common factor cancels in the trap level. With degeneracy factor one, thermal equilibrium gives $p/(1-p)=\tau_e/\tau_c=e^{-(E_T-E_F)/k_BT}$, hence $E_T-E_F=k_BT\ln(\tau_c/\tau_e)=35.8$ meV. The uncorrected 2 ms fit also gives 35.8 meV. So close a match is partly luck: even at the floor the ratio of the two times has a relative error of $\sqrt2\times0.9\%=1.3\%$, which is 0.3 meV in the level; at 2 ms repeated simulated records scatter by about 0.6 meV.

\section{When the readings are not ideal}

\subsection{Thresholding}

Calling a sample filled when it lies below the midpoint misreads a share $\epsilon=\frac12\operatorname{erfc}[(I_0-I_1)/(2\sqrt2\,\sigma)]$. Let $E$ have diagonal elements $1-\epsilon$ and off-diagonal elements $\epsilon$. Summing over the true states at two successive samples gives the joint probabilities of their labels,
\[
J=E^T\operatorname{diag}(1-p,p)\,P\,E,\qquad
\tau_c^{\rm thr}=\Delta\,\frac{J_{00}+J_{01}}{J_{01}} .
\]
At short intervals false transitions shorten the apparent times, opposing the sampling bias. This is not general: at 2 ms in the present example the formula gives an apparent emission time of 2.77 ms, slightly longer than the 2.72 ms without misreadings. At 0.2 ms, $\epsilon=5.5\%$ and the thresholded trace gives 1.91 and 0.59 ms; the formula gives 1.93 and 0.58 ms. Here faster sampling with unchanged noise per reading does not help: as $\Delta\to0$, $J_{01}$ tends to $\epsilon(1-\epsilon)$, a constant, so $\tau_c^{\rm thr}$ tends to zero.

\subsection{Averaging readout}

Many instruments average over $\Delta$. Samples containing a jump then take intermediate values, and the two-level model is wrong. At 0.5 ms, with the same jumps and noise as in the table, the fit followed by \eqref{eq:log} gives 5.15 and 1.26 ms, too long by 29\% and 26\%. The fitted step shrinks to 1.43 nA. The logarithm does not cure this error.

Covariances do. From the solution for $p_1(t)$, a filled trap is filled again after a time $t$ with probability $p+(1-p)e^{-Kt}$. The covariance of the occupation is therefore $p[p+(1-p)e^{-Kt}]-p^2=p(1-p)e^{-Kt}$. With step $A=I_0-I_1$, averaging over two intervals $m\ge1$ apart gives
\begin{align}
C_m&=\frac{A^2p(1-p)}{\Delta^2}
\int_0^\Delta\!dt\int_{m\Delta}^{(m+1)\Delta}\!dt'\,e^{-K(t'-t)}\nonumber\\
&=A^2p(1-p)\,e^{-mx}\,\frac{e^x-1}{x}\,\frac{1-e^{-x}}{x}\nonumber\\
&=A^2p(1-p)\left(\frac{1-e^{-x}}{x}\right)^2e^{-(m-1)x}.
\label{eq:cov}
\end{align}
The last line uses $e^x-1=e^x(1-e^{-x})$. White noise adds nothing for $m\ge1$, so $K=\ln(C_1/C_2)/\Delta$. The mean current gives $p=(I_0-\bar I)/A$, and then $k_c=Kp$, $k_e=K(1-p)$. A separate 1000 s record, also averaged over $\Delta=0.5$ ms, gave $C_1=0.2264$ and $C_2=0.1208$ nA$^2$, hence $K=1.256$ ms$^{-1}$. With levels taken from the 0.2 ms point-readout fit, the times were 3.98 and 0.99 ms. The method needs those levels and a single dominant trap. With the levels known, repeated simulated records of 60 s scatter by about 2\% in both times, and records of 1000 s by about 0.5\%.

\section{The real device}

The device values are rough but plausible for a small MoS$_2$ transistor; trap times vary over many decades and with gate voltage. Real channels are not uniform: current paths, local screening and the change of mobility due to scattering by the charged trap can change the step substantially, which this model does not size. Rough contacts of 50 k$\Omega$ in total, beside a 434 k$\Omega$ channel, would reduce the step to 1.29 nA. Thermal noise of the channel behind a first-order 10 kHz filter (noise bandwidth $10\,\pi/2=15.7$ kHz) is only 0.024 nA, so the assumed 0.50 nA must come from other sources, which need not be white. Adding a second trap with a 0.4 nA step and 20 ms times to the 0.5 ms trace moved the corrected times from 4.018 and 1.012 ms to 4.149 and 1.055 ms, up by 3.3\% and 4.2\% of the values without it. For a rough thermal barrier of 0.4 eV the times change by 5.2\% per kelvin, more than the statistical errors in the table.

\section{Setting the interval}

\begin{itemize}
\item Find out whether the instrument reads points or averages. Equation \eqref{eq:log} is for points; for averages use \eqref{eq:cov}, or sample so fast that the share of intervals containing a jump is well below the relative error you can accept, since the remaining bias is of the order of that share. With the times and noise of the example it is about 1.2 to 1.7 times the share for $\Delta$ from 0.05 to 0.5 ms; at lower noise it is smaller.
\item If times are reported as $\Delta/P_{01}$ and $\Delta/P_{10}$, a bias below 5\% needs roughly $x/2<0.05$. In the example this means $\Delta<0.1/1.25=0.08$ ms.
\item With point readings and the logarithm, $x$ near 1 is acceptable at this noise and record length: at $x=1.25$ the errors are below 2\%. By $x=2.5$ they have doubled.
\item Judge $x$ by the sum of both rates. The faster process dominates it, even if the slower time is the one wanted.
\item Repeat the fit at a second interval. Corrected times should agree within their errors; a drift with $\Delta$ points to averaging, coloured noise or another trap. Agreement does not exclude an error common to both fits, such as a wrong temperature. Slow noise, too, can shift both fits by more than they differ from each other.
\end{itemize}

The numerical output below gives the remaining values for each interval.

\section*{Values computed for the example and the checks}
\begin{verbatim}
channel W 200 nm, L 100 nm, oxide 30 nm, mobility 20 cm2/Vs
overdrive 0.50 V, drain 0.05 V, temperature 300 K
oxide capacitance 0.1151 uF/cm2, carriers 71.8
current 115.1 nA, one-electron threshold shift 6.96 mV, current step 1.602 nA
true tau_c 4.0 ms, tau_e 1.0 ms, K 1.250 1/ms, filled share 0.20
noise 0.50 nA, step/noise 3.20, record 60 s in 600 blocks
dt 0.2 ms: filled visits shorter than dt 18.1 %, unseen 9.4 %; empty unseen 2.5 %; lost count 11.5 %
  noise-free visible mean runs 4.522 and 1.127 ms, formula 4.521 and 1.130 ms
dt 0.5 ms: filled visits shorter than dt 39.3 %, unseen 21.3 %; empty unseen 6.0 %; lost count 25.6 %
  noise-free visible mean runs 5.381 and 1.342 ms, formula 5.379 and 1.345 ms
  P01 given previous state empty 0.0929, filled 0.0930
dt 1.0 ms: filled visits shorter than dt 63.2 %, unseen 36.8 %; empty unseen 11.5 %; lost count 42.9 %
  noise-free visible mean runs 7.020 and 1.751 ms, formula 7.008 and 1.752 ms
dt 2.0 ms: filled visits shorter than dt 86.5 %, unseen 56.8 %; empty unseen 21.3 %; lost count 63.3 %
  noise-free visible mean runs 10.909 and 2.721 ms, formula 10.894 and 2.724 ms
HMM dt 0.2 ms: x 0.250, b 1.130, P01 0.0446, P10 0.1767, 16 iterations
  uncorrected tau_c 4.484 ms, tau_e 1.132 ms
  corrected tau_c 3.967 +- 0.042 ms, tau_e 1.001 +- 0.010 ms
  threshold misreads 5.46 %, gives tau_c 1.912 ms, tau_e 0.585 ms (formula 1.926, 0.584 ms)
HMM dt 0.5 ms: x 0.625, b 1.345, P01 0.0928, P10 0.3684, 21 iterations
  uncorrected tau_c 5.388 ms, tau_e 1.357 ms
  corrected tau_c 4.018 +- 0.054 ms, tau_e 1.012 +- 0.012 ms
HMM dt 1.0 ms: x 1.250, b 1.752, P01 0.1429, P10 0.5668, 27 iterations
  uncorrected tau_c 6.997 ms, tau_e 1.764 ms
  corrected tau_c 4.015 +- 0.072 ms, tau_e 1.012 +- 0.017 ms
HMM dt 2.0 ms: x 2.500, b 2.724, P01 0.1834, P10 0.7320, 34 iterations
  uncorrected tau_c 10.903 ms, tau_e 2.732 ms
  corrected tau_c 4.041 +- 0.155 ms, tau_e 1.013 +- 0.038 ms
trap level kT ln(tau_c/tau_e): true 35.8 meV, uncorrected fit at 2 ms 35.8 meV
averaging readout, dt 0.5 ms: HMM with logarithm gives tau_c 5.145 ms, tau_e 1.264 ms
  fitted step 1.433 nA, noise 0.514 nA; point readout 1.603 and 0.501 nA
  covariances C1 0.2264 nA2 (formula 0.2271), C2 0.1208 nA2, record 1000 s
  covariance method: tau_c 3.982 ms, tau_e 0.994 ms
second trap (0.4 nA, both times 20 ms), dt 0.5 ms: tau_c 4.149 ms, tau_e 1.055 ms
amplifier 10 kHz: time constant 15.9 us, samples within it after a jump about 0.64 %
  noise correlation between samples at 0.2 ms 3.5e-06
channel 434 kohm, contacts (rough) 50 kohm: step falls to 1.288 nA
trap 1.5 nm inside oxide: step lower by 5.0 %; drain voltage lowers current by 5.0 %
thermal noise of channel 0.024 nA; oxide field from overdrive 0.167 MV/cm
thermal barrier (rough) 0.4 eV: times change 5.2 % per K; self-heating 6.2 mK
\end{verbatim}
